# Discretization Error of the Multiband Berry Phase from Overlap Determinants, part 1

(Sections cited here and not found follow in the second part.)

**Q.** A diagonalization routine hands me Bloch states at a finite list of k-points, each multiplied by whatever phase the routine happened to produce. The Berry phase of the King-Smith–Vanderbilt theory is an integral over the k-derivative of those states. I do not see how anything built from such scrambled data can reproduce it. What is the quantity you claim to compute?

**A.** Write the Bloch states as \(\psi_{n\mathbf k}=e^{i\mathbf k\cdot\mathbf r}u_{n\mathbf k}\), with \(u\) periodic and the inner product \(\langle\cdot|\cdot\rangle\) taken over one cell. The \(u\) are eigenfunctions of \(H_{\mathbf k}=e^{-i\mathbf k\cdot\mathbf r}He^{i\mathbf k\cdot\mathbf r}\), where \(H\) is a one-particle (independent-electron or mean-field) lattice-periodic Hamiltonian. Follow the straight string \(\mathbf k(s)=\mathbf k_\perp+s\mathbf G\), with \(\mathbf G\) a primitive reciprocal vector, and let a prime mean \(d/ds\). Take a group of \(J\) bands separated by a gap from all other bands everywhere on the string; inside the group the bands may touch or cross. By a frame \(u(s)\) I mean any \(J\) orthonormal functions \(u_1,\dots,u_J\) spanning the group at \(s\), and \(P(s)=\sum_n|u_n\rangle\langle u_n|\) is the projector, which is the same for every frame.

On the uniform mesh \(s_j=s_0+j/N\) form the \(J\times J\) overlap matrices \(M^{(j)}_{mn}=\langle u_m(s_j)|u_n(s_{j+1})\rangle\) for \(j=0,\dots,N-1\). The last frame is not computed afresh but defined by \(u(s_N)=E\,u(s_0)\), where \(E=e^{-i\mathbf G\cdot\mathbf r}\). If no determinant vanishes,

\[
\phi_N=-\,\mathrm{Im}\ln\prod_{j=0}^{N-1}\det M^{(j)} .\tag{1}
\]

The integral it is to be compared with is

\[
\phi=\int_{0}^{1}\mathrm{Tr}\,A\,ds,\qquad A_{mn}=i\langle u_m|u_n'\rangle,\tag{2}
\]

evaluated in a frame that is smooth in \(s\) and obeys \(u(s+1)=E\,u(s)\). \(A\) is Hermitian, because differentiating \(\langle u_m|u_n\rangle=\delta_{mn}\) gives \(\langle u_m'|u_n\rangle=-\langle u_m|u_n'\rangle\). The minus sign in (1) matches the \(+i\) in (2): for one band \(\langle u(s)|u(s+h)\rangle\approx 1+h\langle u|u'\rangle=1-ihA\), and minus the imaginary part of its logarithm is \(hA\).

**Q.** The functions \(u\) are periodic in \(\mathbf r\), and \(\mathbf k\) and \(\mathbf k+\mathbf G\) are the same point of the zone. Why is the loop not closed simply by \(u(s_N)=u(s_0)\)?

**A.** Because it is \(\psi\), not \(u\), that is the same at the two points. From the definition, \(H_{\mathbf k+\mathbf G}=e^{-i\mathbf G\cdot\mathbf r}H_{\mathbf k}e^{i\mathbf G\cdot\mathbf r}=EH_{\mathbf k}E^\dagger\). The factor \(E\) is itself lattice periodic and has modulus one, so it is a unitary operator on cell-periodic functions. It carries eigenfunctions at \(s\) into eigenfunctions at \(s+1\) with the same energies, and therefore

\[
P(s+1)=E\,P(s)\,E^\dagger .\tag{3}
\]

The frame \(u(s_0)\) does not in general lie in the range of \(P(s_0+1)\), while \(E\,u(s_0)\) does. The choice \(u(s_N)=E\,u(s_0)\) is the statement \(\psi_{\mathbf k+\mathbf G}=e^{i(\mathbf k+\mathbf G)\cdot\mathbf r}e^{-i\mathbf G\cdot\mathbf r}u_{\mathbf k}=\psi_{\mathbf k}\).

The factor is also the only place where absolute position enters. Displace the whole crystal by \(\mathbf r_0\). Then \(u(s,\mathbf r-\mathbf r_0)\) is a frame for the displaced crystal. An overlap of two such functions is the cell integral of a periodic function with shifted argument, so it is unchanged. In the last link, substituting \(\mathbf r\to\mathbf r+\mathbf r_0\) turns \(e^{-i\mathbf G\cdot\mathbf r}\) into \(e^{-i\mathbf G\cdot\mathbf r_0}e^{-i\mathbf G\cdot\mathbf r}\), so \(M^{(N-1)}\) is multiplied by the number \(e^{-i\mathbf G\cdot\mathbf r_0}\) and its determinant by \(e^{-iJ\mathbf G\cdot\mathbf r_0}\). Hence, exactly and for every \(N\),

\[
\phi_N\to\phi_N+J\,\mathbf G\cdot\mathbf r_0 .\tag{4}
\]

With the closure \(u(s_N)=u(s_0)\) no link changes, and the resulting phase cannot register where the electrons are.

**Q.** Now the scrambled phases. With several bands it is worse than phases, since degenerate states come out mixed. Show me that (1) survives.

**A.** Replace the frame at each mesh point by \(u(s_j)U_j\), meaning \(u_n\to\sum_m u_m(U_j)_{mn}\), with independent unitary \(J\times J\) matrices \(U_0,\dots,U_{N-1}\). The bra picks up \(U_j^\dagger\) and the ket \(U_{j+1}\), so \(M^{(j)}\to U_j^\dagger M^{(j)}U_{j+1}\). Since the last frame is defined from the first, it becomes \(E\,u(s_0)U_0\), which means \(U_N=U_0\). The determinant of a product is the product of the determinants, so

\[
\prod_j\det M^{(j)}\;\to\;\prod_j\det M^{(j)}\;\prod_{j=0}^{N-1}(\det U_j)^*\prod_{j=1}^{N}\det U_j .
\]

With \(U_N=U_0\) the last two products run over the same set of matrices and combine into \(\prod_j|\det U_j|^2=1\). The complex number \(Z_N=\prod_j\det M^{(j)}\) is therefore invariant. If the \(U_j\) are merely invertible, the factor \(\prod_j|\det U_j|^2\) is still positive, so the phase of \(Z_N\) does not even need orthonormal frames. Had the last frame come from a separate diagonalization at \(s_0+1\), \(U_N\) would be unrelated to \(U_0\) and the arbitrary phase of \((\det U_0)^*\det U_N\) would remain.

Multiplying the matrices before taking the determinant displays the same fact. The sums over intermediate band indices are projectors \(P_j=P(s_j)\), and

\[
Z_N=\det\,\langle u(s_0)|P_1P_2\cdots P_{N-1}E|u(s_0)\rangle ,\tag{5}
\]

in which only the subspaces appear.

**Q.** Then \(\phi_N\) is gauge invariant without qualification?

**A.** No. \(Z_N\) is invariant, and a complex number fixes its phase only modulo \(2\pi\). If the logarithm is taken link by link on the principal branch and the results are added, the sum jumps by multiples of \(2\pi\) from one gauge to another. The integral (2) has the same freedom. Under a smooth periodic change \(u\to uU(s)\) with \(U(s+1)=U(s)\), the product rule gives \(A\to U^\dagger AU+iU^\dagger U'\). For unitary \(U\), Jacobi's formula reads \(\mathrm{Tr}\,U^\dagger U'=(\ln\det U)'=i\chi'\), where \(\det U=e^{i\chi}\), so

\[
\mathrm{Tr}\,A\to\mathrm{Tr}\,A-\chi' .\tag{6}
\]

Periodicity of \(\det U\) allows \(\chi(1)-\chi(0)=2\pi w\) with any integer \(w\), so \(\phi\to\phi-2\pi w\). Every comparison of \(\phi_N\) with \(\phi\) is a comparison modulo \(2\pi\).

**Q.** Is the determinant needed? I could multiply the diagonal elements \(M_{nn}\), one Berry phase per band, and add.

**A.** That product is unchanged by separate phases on the separate bands, but not by mixing. Consider a link on which the two subspaces nearly coincide, so that \(M\) is close to a unitary matrix \(R\) set by the arbitrary frames. For \(J=3\) take \(R=1-2vv^\dagger\) with \(v=(1,1,1)^T/\sqrt3\). Each diagonal element is \(1/3\), so their product is positive, while \(R\) has eigenvalues \(1,1,-1\) and \(\det R=-1\). On this link the diagonal product is wrong by \(\pi\) however fine the mesh. Rotating a single frame by \(R\) gives the two links \(R\) and \(R^\dagger\), whose errors cancel, but the error can survive around the loop. Start from frames with \(M\approx1\) and rotate two neighbouring ones by \(R\) and by \(S\), the rotation through \(\pi/4\) that mixes bands 1 and 2, with \(S_{11}=S_{22}=S_{21}=-S_{12}=1/\sqrt2\) and \(S_{33}=1\). The three affected links become \(R\), \(RS\) and \(S^\dagger\). The diagonal of \(RS\) is \(-1/(3\sqrt2)\), \(1/\sqrt2\), \(1/3\), so the diagonal products have signs \(+,-,+\) while the determinants are \(-1,-1,+1\), and the closed diagonal product is off by \(\pi\).

The case \(J=2\) is milder for an algebraic reason. Any \(2\times2\) unitary matrix can be written

\[
R=e^{i\alpha}\begin{pmatrix}p&q\\-q^*&p^*\end{pmatrix},\qquad |p|^2+|q|^2=1,
\]

so \(\det R=e^{2i\alpha}\) and \(R_{11}R_{22}=|p|^2\det R\): the two phases agree. The diagonal product then fails only through the non-unitary part of \(M\). Write \(M=(1+X)R\) with \(X\) small and Hermitian, so that \(\det(1+X)\) is real and positive. Then \(M_{11}/R_{11}=1+X_{11}-X_{12}q^*/p\) and \(M_{22}/R_{22}=1+X_{22}+X_{12}^*q/p^*\), so to first order the two phases differ by \(-2\,\mathrm{Im}(X_{12}q^*/p)\). This grows as \(1/|p|\) when the two frames are strongly mixed, and the estimate breaks down at \(p=0\). It remains gauge dependent, and the determinant does not.

**Q.** The integral (2) presupposes a smooth periodic frame. You have assumed one. Does it exist, and why should anything be smooth?

**A.** The smoothness comes from the gap. Differentiate \(P^2=P\) to get \(P'P+PP'=P'\). Multiplying by \(P\) on both sides gives \(2PP'P=PP'P\), so \(PP'P=0\), and multiplying by \(1-P\) on both sides gives \((1-P)P'(1-P)=0\). Thus \(P'\) only connects the group to its complement. Differentiate \([H,P]=0\), with \(H\) now meaning \(H_{\mathbf k(s)}\), to get \([H',P]+[H,P']=0\), and take the matrix element between an eigenstate \(\mu\) outside the group and an eigenstate \(n\) inside it. The first commutator gives \(\langle\mu|H'|n\rangle\) and the second \((\varepsilon_\mu-\varepsilon_n)\langle\mu|P'|n\rangle\), so

\[
\langle\mu|P'|n\rangle=\frac{\langle\mu|H'|n\rangle}{\varepsilon_n-\varepsilon_\mu}.\tag{7}
\]

No denominator within the group occurs. More generally \(P\) is the contour integral of the resolvent \((z-H)^{-1}\) along a fixed-distance path through the gaps, and for a local potential \(H\) is a quadratic polynomial in \(s\), so \(P\) has derivatives of all orders as long as the gaps stay open. I assume this from here on.

Now build the frame. Start from any frame at \(s_0\) and solve the linear equation \(\tilde u'=P'\tilde u\). The solution stays in the group: with \(y=(1-P)\tilde u\),

\[
y'=-P'\tilde u+(1-P)P'\tilde u=-PP'\tilde u=-PP'(1-P)\tilde u=-PP'y,
\]

where \(PP'P=0\) was used in the third step, and a linear homogeneous equation with \(y(s_0)=0\) has only the solution \(y=0\). Moreover

\[
\langle\tilde u_m|\tilde u_n'\rangle=\langle\tilde u_m|PP'P|\tilde u_n\rangle=0,\tag{8}
\]

so the inner products are constant and the frame stays orthonormal. This is the parallel-transport frame, in which \(A=0\). It is smooth but not periodic. At \(s_0+1\) both \(\tilde u(s_0+1)\) and \(E\tilde u(s_0)\) are frames for the same subspace, by (3), so

\[
\tilde u(s_0+1)=E\,\tilde u(s_0)\,W
\]

with \(W\) unitary. A constant rotation of the starting frame rotates the whole solution and conjugates \(W\), so \(W\) may be taken diagonal, with entries \(e^{i\theta_n}\). By (3), \(E\tilde u(s)W\) obeys the same differential equation in \(s\) as \(\tilde u(s+1)\), and the two agree at \(s_0\), so \(\tilde u_n(s+1)=E\,\tilde u_n(s)e^{i\theta_n}\) for all \(s\). Define

\[
u_n(s)=\tilde u_n(s)\,e^{-i\theta_n(s-s_0)} .\tag{9}
\]

Then \(u_n(s+1)=E\tilde u_n(s)e^{i\theta_n}e^{-i\theta_n(s+1-s_0)}=E\,u_n(s)\), so this frame is smooth and periodic. By (8), only the derivative of the exponential contributes to its connection, \(A_{mn}=i(-i\theta_n)\delta_{mn}=\theta_n\delta_{mn}\). Therefore

\[
\phi=\sum_n\theta_n,\qquad \det W=e^{i\phi},\tag{10}
\]

and by (6) every other smooth periodic frame gives the same \(\phi\) modulo \(2\pi\). The construction uses only one direction, so it meets no topological obstruction on a single string.

**Q.** Granted. How do you connect the finite product to \(\phi\) without an uncontrolled limit?

**A.** Gauge invariance lets me evaluate \(Z_N\) with the frames \(\tilde u(s_j)\), \(j=0,\dots,N-1\). Let \(\tilde M^{(j)}=\langle\tilde u(s_j)|\tilde u(s_{j+1})\rangle\) for all \(N\) links, the last one ending on the transported frame \(\tilde u(s_0+1)\). The prescription (1) ends instead on \(E\tilde u(s_0)=\tilde u(s_0+1)W^\dagger\), so \(M^{(N-1)}=\tilde M^{(N-1)}W^\dagger\), while the other links coincide. With (10), \(Z_N=e^{-i\phi}\prod_j\det\tilde M^{(j)}\), and

\[
\phi_N=\phi-\sum_{j=0}^{N-1}\mathrm{Im}\ln\det\tilde M^{(j)}\pmod{2\pi}.\tag{11}
\]

Nothing has been approximated. The whole of \(\phi\) sits in the closing matrix, and the discretization error is the sum of the residual link phases in the parallel frame.

The same statement holds link by link in any smooth frame \(u=\tilde uU(s)\). By (6) with \(\tilde A=0\), \(\mathrm{Tr}A=-\chi'\), and \(M=U(s_j)^\dagger\tilde MU(s_{j+1})\) gives \(-\mathrm{Im}\ln\det M=-\mathrm{Im}\ln\det\tilde M-[\chi(s_{j+1})-\chi(s_j)]\). Hence

\[
-\mathrm{Im}\ln\det M^{(j)}-\int_{s_j}^{s_{j+1}}\mathrm{Tr}A\,ds=-\mathrm{Im}\ln\det\tilde M^{(j)} .\tag{12}
\]

I call the left side the excess of the link.

**Q.** A forward difference \(\langle u(s)|u(s+h)\rangle\) looks first order to me. I would expect an error of order \(h^2\) per link, \(N\) links, and so \(1/N\) in total. How large is the excess really?

**A.** It is of order \(h^3\), with \(h=1/N\). Expand about the midpoint \(s\) of the link. Let \(B_{pq}\) be the \(J\times J\) matrix \(\langle\tilde u^{(p)}|\tilde u^{(q)}\rangle\) of \(p\)-th and \(q\)-th derivatives at \(s\), so that \(B_{pq}^\dagger=B_{qp}\) and \(B_{pq}'=B_{p+1,q}+B_{p,q+1}\). Taylor expansion of the bra at \(s-h/2\) and the ket at \(s+h/2\) gives

\[
\tilde M(h)=\sum_{p,q}\frac{(-1)^p}{p!\,q!}\Big(\frac h2\Big)^{p+q}B_{pq}=1+hM_1+h^2M_2+h^3M_3+h^4M_4+O(h^5),
\]

\[
M_1=\tfrac12(B_{01}-B_{10}),\qquad M_2=\tfrac14\big(\tfrac12B_{02}-B_{11}+\tfrac12B_{20}\big),
\]

\[
M_3=\tfrac18\big(\tfrac16B_{03}-\tfrac12B_{12}+\tfrac12B_{21}-\tfrac16B_{30}\big).
\]

Reversing \(h\) exchanges bra and ket, so \(\tilde M(-h)=\tilde M(h)^\dagger\), and comparing powers gives \(M_n^\dagger=(-1)^nM_n\). The even coefficients are Hermitian and have real traces.

Equation (8) says \(B_{01}=0\) for all \(s\), hence \(B_{10}=0\) and \(M_1=0\). Differentiating \(B_{01}=0\) once gives \(B_{11}+B_{02}=0\), and once more gives \((B_{21}+B_{12})+(B_{12}+B_{03})=0\). Thus

\[
B_{02}=B_{20}=-B_{11},\qquad B_{03}=-B_{21}-2B_{12}.\tag{13}
\]

The first relation makes \(M_2=-B_{11}/2\). For small \(h\) use \(\ln\det(1+X)=\mathrm{Tr}X-\tfrac12\mathrm{Tr}X^2+\dots\) with \(X=h^2M_2+h^3M_3+h^4M_4+\dots\):

\[
\ln\det\tilde M=h^2\,\mathrm{Tr}M_2+h^3\,\mathrm{Tr}M_3+h^4\big(\mathrm{Tr}M_4-\tfrac12\mathrm{Tr}M_2^2\big)+O(h^5).
\]

The \(h^2\) term you expected is there, but it is real. It only lowers the modulus, \(|\det\tilde M|\approx\exp(-\tfrac12h^2\,\mathrm{Tr}B_{11})\), which also shows that the determinants cannot vanish on a fine enough mesh and that \(M\) departs from unitarity at order \(h^2\). The \(h^4\) term is real too. In general \(\det\tilde M(-h)=[\det\tilde M(h)]^*\) makes the phase an odd function of \(h\).

For the \(h^3\) term set \(\tau=\mathrm{Im}\,\mathrm{Tr}B_{12}\). Since \(\mathrm{Tr}B_{21}=(\mathrm{Tr}B_{12})^*\), \(\mathrm{Im}\,\mathrm{Tr}B_{21}=-\tau\), and (13) gives \(\mathrm{Im}\,\mathrm{Tr}B_{03}=\tau-2\tau=-\tau\) and \(\mathrm{Im}\,\mathrm{Tr}B_{30}=+\tau\). Then

\[
\mathrm{Im}\,\mathrm{Tr}M_3=\tfrac18\Big(-\tfrac{\tau}{6}-\tfrac{\tau}{2}-\tfrac{\tau}{2}-\tfrac{\tau}{6}\Big)=\tfrac18\Big(-\tfrac{4\tau}{3}\Big)=-\tfrac{\tau}{6},
\]

\[
-\mathrm{Im}\ln\det\tilde M=\frac{h^3}{6}\,\tau(s)+O(h^5).\tag{14}
\]

The overlap treats its two ends symmetrically, so it is a centred difference about the midpoint even though it is written as a forward one.

**Q.** Your \(\tau\) is defined in a special frame that is not even periodic. Is it a property of the bands or of your construction?

**A.** Of the bands, because it equals \(\mathrm{Im}\,\mathrm{Tr}[PP'P'']\). Write \(|n\rangle\) for \(|\tilde u_n\rangle\). Then

\[
P'=\sum_n\big(|n'\rangle\langle n|+|n\rangle\langle n'|\big),\qquad P''=\sum_n\big(|n''\rangle\langle n|+2|n'\rangle\langle n'|+|n\rangle\langle n''|\big),
\]

and \(\mathrm{Tr}[PP'P'']=\sum_m\langle m|P'P''|m\rangle\). With \(\langle m|n'\rangle=0\) one has \(\langle m|P'=\langle m'|\). With \(\langle n'|m\rangle=0\) one has \(P''|m\rangle=|m''\rangle+\sum_n|n\rangle\langle n''|m\rangle\). The second piece lies in the group and is annihilated by \(\langle m'|\). What remains is \(\sum_m\langle m'|m''\rangle=\mathrm{Tr}B_{12}\), so

\[
\tau(s)=\mathrm{Im}\,\mathrm{Tr}\,[P\,P'\,P''] .\tag{15}
\]

The right side refers to no frame. By (3) each of the three factors is conjugated by the \(s\)-independent \(E\) when \(s\to s+1\), and the trace is cyclic, so \(\tau(s+1)=\tau(s)\).

**Q.** So add up the links. What is the error of \(\phi_N\), and what is left over after it?

**A.** Insert (14) in (11). The remainders are bounded uniformly in \(s\), because the norms of the derivatives of \(\tilde u\) are continuous and periodic, so \(N\) terms of order \(h^5\) add up to \(O(h^4)\):

\[
\phi_N-\phi=\frac{h^2}{6}\;h\sum_{j}\tau\big(s_0+(j+\tfrac12)h\big)+O(h^4).
\]

The sum is a midpoint rule for a periodic function. Write \(\tau(s)=\sum_n\tau_ne^{2\pi ins}\). The geometric sum \(h\sum_je^{2\pi inj/N}\) is 1 when \(N\) divides \(n\) and 0 otherwise, so the midpoint sum equals \(\tau_0=\int_0^1\tau\,ds\) plus the coefficients \(\tau_{pN}\), \(p\ne0\), each times a phase. Two integrations by parts give \(|\tau_n|\le\max|\tau''|/(2\pi n)^2\), so these extra terms are bounded by \(2\max|\tau''|\sum_{p\ge1}(2\pi pN)^{-2}=\max|\tau''|/(12N^2)\). Therefore, modulo \(2\pi\) and for any offset \(s_0\),

\[
\phi_N=\phi+\frac{C}{N^2}+O(N^{-4}),\qquad C=\frac16\int_0^1\mathrm{Im}\,\mathrm{Tr}[PP'P'']\,ds .\tag{16}
\]

For smooth \(\tau\) the integration by parts can be repeated without end, so the extra Fourier terms fall faster than any power of \(1/N\). The same holds for the coefficient of \(h^5\) in the link phase, which is also periodic, because by (12) the excess is the same in every smooth frame and can be evaluated in the periodic frame (9). Since only odd powers of \(h\) occur per link, the error has an asymptotic series in even powers, \(C/N^2+D/N^4+\dots\), whose coefficients do not depend on \(s_0\). Two consequences can be checked numerically. The residual \(\phi_N-\phi-C/N^2\) falls by a factor approaching 16 when \(N\) is doubled, provided \(D\ne0\). And the Richardson combination removes \(C\):

\[
\frac{4\phi_{2N}-\phi_N}{3}-\phi=\frac13\Big(\frac{4D}{16N^4}-\frac{D}{N^4}\Big)+\dots=-\frac{D}{4N^4}+\dots\tag{17}
\]

On a non-uniform mesh with spacings \(h_j\), (11) and (14) still hold and give the error \(\tfrac16\sum_jh_j^3\tau\) at leading order, which is bounded by \(\tfrac16h_{\max}^2\max|\tau|\).

**Q.** \(C\) is a trace of projector derivatives, which tells me little. Does it mean something in real space?

This part has shown that the overlap product gives the Berry phase modulo \(2\pi\) in any gauge, with a leading error \(C/N^2\) whose coefficient depends only on the band projector. What remains is the real-space meaning of \(C\), the effect of symmetry, the cases where the result fails, the link to polarization, and a numerical test.
